What a matched line hides in the latching power of a capacitive switch

Start with a switch that is down and shunts the line with capacitance Cd. A single RF tone of angular frequency ω holds it there, with no dc bias. The result under study is the least incident power that keeps it latched:

P₀ = (Vr²/Z0)(1 + b²), with b = ωCdZ0/2.

Vr is the dc release voltage. The premises are a lossless line of real impedance Z0, a matched generator, no series resistance or inductance in the switch, and a bridge that responds to the time-averaged force alone. That force is proportional to the mean square voltage, so an rms voltage V holds the bridge as an equal dc voltage would.

One more premise is that the load is matched too. This is the one to drop.

Step 1: find where it enters

Use rms phasors with time factor exp(jωt). The incident wave V₊ carries P = |V₊|²/Z0. Let the load, seen from the switch plane, have reflection coefficient Γ = ρ exp(jθ), with ρ < 1. Its admittance is (1/Z0)(1 − Γ)/(1 + Γ).

The generator side acts as a current source (2/Z0)V₊ in parallel with Z0. Current balance at the switch gives

(2/Z0)V₊ = V [1/Z0 + (1/Z0)(1 − Γ)/(1 + Γ) + jωCd].

Pause: which term contains the assumption? The second one. A matched load turns it into 1/Z0.

Since 1 + (1 − Γ)/(1 + Γ) = 2/(1 + Γ), the balance becomes V₊ = V [1/(1 + Γ) + jb]. Setting |V| = Vr gives the latching power for any such load:

P = (Vr²/Z0) |1/(1 + Γ) + jb|².

Γ = 0 returns P₀.

Step 2: take the first correction

Predict before reading on: does a small reflection change P in proportion to ρ or to ρ²?

To first order 1/(1 + Γ) = 1 − Γ, and the squared magnitude contains a cross term:

|1 − Γ + jb|² = 1 + b² − 2ρ(cos θ + b sin θ) + ρ².

The change is therefore linear in ρ:

(P − P₀)/P₀ = −2ρ(cos θ + b sin θ)/(1 + b²).

Step 3: find the worst phase

Which θ lowers the latching power most? Write cos θ + b sin θ = √(1 + b²) cos(θ − arctan b). The answer is θ = arctan b; adding π gives the largest rise. To first order the change lies between

±2ρ/√(1 + b²).

Step 4: put in the switch

Take Cd = 3 pF at 2 GHz, with assumed values Z0 = 50 Ω, Vr = 10 V and ρ = 0.1. Then b = 0.942 and P₀ = 3.78 W.

The first correction is at most ±14.6 %, or ±0.550 W. At the two phases just found, the full formula gives a fall of 13.1 % and a rise of 16.2 %.

Step 5: predict the up state

The same load also shifts self-actuation. If the up-state capacitance is neglected until pull-in at dc voltage Vp, what replaces Vp²/Z0?

Set b = 0 and exchange Vr for Vp: the closing power is Vp²/(Z0|1 + Γ|²). Its first-order range is ±2ρ, here ±20 %. The down switch has the smaller first-order range over all load phases, by the factor 1/√(1 + b²), because its own capacitive current supplies part of the balance that the load does not affect.